# Why does a DRAM cell lose a little voltage when the word line falls, and how does the fall rate enter?

I am modelling the access transistor of a DRAM cell as an n-channel MOS switch. The bit line holds one side at $V_{in}$, and the storage capacitor of 20 fF sits on the other. When the word line falls, the channel electrons must go somewhere, and those that enter the cell pull its voltage down.

My guess was that half of them go each way, whatever the ramp. But a slow ramp leaves the transistor conducting for longer, so the bit line should repair part of the error. How do I get the error as a function of the fall rate, and what is it for my cell?

---

# Answer

Both of your thoughts fit into one formula. The gate ramp sends half of the channel charge towards each side, and the conducting channel then carries part of the cell's half back to the bit line. The six problems below build this up.

**Conventions and premises**

- The gate voltage is $V_G=V_{GH}-Ut$ with $U>0$. The overdrive $s=V_G-V_{in}-V_T$ starts at $V_{HT}=V_{GH}-V_{in}-V_T>0$ and falls at the rate $U$. The threshold $V_T$ is constant.
- The channel runs from $x=0$ (bit line, a stiff source at $V_{in}$) to $x=L$ (cell, capacitance $C_L$). Its local potential is $V_{in}+u(x)$, and the error is $v=u(L)$, with $v=0$ at the start.
- Current $I$ is positive from the bit line towards the cell.
- $C_{ox}$ is the gate capacitance per area, $C_G=C_{ox}WL\ll C_L$, and $\beta=\mu C_{ox}W/L$ with constant mobility $\mu$.
- The electron charge per length has magnitude $q=C_{ox}Ws$. This neglects $u$ beside $s$, and Problem 5 examines that step. The model keeps this rule down to $s=0$.
- Current flows by drift. Overlap capacitance, leakage and subthreshold current are set to zero, so $v$ is frozen once $s=0$.

## Problem 1: Where does the factor one half come from?

*Find the current that reaches the cell while the gate falls.*

**Solution.** The channel charge per length is $-q$, so charge conservation reads

$$\frac{\partial I}{\partial x}=\frac{\partial q}{\partial t}=-C_{ox}WU .$$

The current therefore falls linearly along the channel, $I(x)=I(0)-C_{ox}WUx$. Drift gives a second expression for it, $I=-\mu C_{ox}Ws\,\partial u/\partial x$. Equate the two and integrate from $0$ to $L$, with $u(0)=0$ and $u(L)=v$:

$$-\mu C_{ox}Ws\,v=I(0)L-\tfrac12C_{ox}WUL^2 .$$

Division by $L$ gives the current at the bit line, and subtracting $C_GU$ gives the current at the cell:

$$I(0)=-\beta sv+\tfrac12C_GU,\qquad I(L)=-\beta sv-\tfrac12C_GU .$$

The terms $\pm\frac12C_GU$ are electrons leaving equally through both ends. The term $-\beta sv$ is ordinary conduction through the channel. Since $v$ is negative, this term is a positive current that recharges the cell.

The potential profile, needed in Problem 5, is

$$u(x)=\frac{vx}{L}-\frac{U\,x(L-x)}{2\mu s}.$$

## Problem 2: How does the error develop during the ramp?

*Solve for $v$ as a function of the overdrive $s$.*

**Solution.** The cell obeys $C_L\,dv/dt=I(L)$. Because $ds=-U\,dt$, this becomes

$$\frac{dv}{ds}=\frac{\beta s}{UC_L}v+\frac{C_G}{2C_L}.$$

Define a voltage scale

$$s_c=\sqrt{\frac{2UC_L}{\beta}} .$$

The first coefficient is then $2s/s_c^2$. Multiplying by $e^{-s^2/s_c^2}$ turns the left side into a total derivative:

$$\frac{d}{ds}\left(v\,e^{-s^2/s_c^2}\right)=\frac{C_G}{2C_L}e^{-s^2/s_c^2}.$$

Integrate from $V_{HT}$, where $v=0$, down to $s$:

$$v(s)=-\frac{C_G}{2C_L}\,e^{s^2/s_c^2}\int_s^{V_{HT}}e^{-\sigma^2/s_c^2}\,d\sigma .$$

With the error function this is

$$v(s)=-\frac{C_G}{2C_L}\,\frac{\sqrt\pi}{2}\,s_c\,e^{s^2/s_c^2}\left[\operatorname{erf}\frac{V_{HT}}{s_c}-\operatorname{erf}\frac{s}{s_c}\right].$$

The scale $s_c$ has a direct meaning. At $s=s_c$ the time constant of the cell is $C_L/(\beta s_c)=s_c/(2U)$, which is half of the time $s_c/U$ left before turn-off. Electrons injected well above $s_c$ have time to drain to the bit line, while those injected well below it mostly stay.

## Problem 3: What error is left at turn-off?

*Evaluate $v$ at $s=0$ and find its limits for fast and slow ramps.*

**Solution.** At $s=0$ the exponential prefactor is 1 and the second error function vanishes. Inserting $s_c$ gives

$$\boxed{\,v=-\frac{C_G}{2C_L}\sqrt{\frac{\pi UC_L}{2\beta}}\;\operatorname{erf}\!\left(V_{HT}\sqrt{\frac{\beta}{2UC_L}}\right)}$$

The argument of the error function is $z=V_{HT}/s_c$, the one number that decides the regime.

*Fast ramp, $z\ll1$.* Here $\operatorname{erf}z\to2z/\sqrt\pi$, so

$$v\to-\frac{C_GV_{HT}}{2C_L}.$$

This is your guess: half of the channel charge stays in the cell.

*Slow ramp, $z\gg1$.* Here $\operatorname{erf}z\to1$, so

$$v\to-\frac{C_G}{2C_L}\sqrt{\frac{\pi UC_L}{2\beta}}\propto\sqrt U .$$

The initial overdrive has dropped out, because charge injected early has already drained away.

Between the limits, use the integral form $|v|=\frac{C_G}{2C_L}\int_0^{V_{HT}}e^{-s^2/s_c^2}ds$. Its integrand lies below 1 for $s>0$ and rises with $s_c$, hence with $U$. The error therefore grows steadily with the fall rate and stays below the fast limit.

## Problem 4: How is the channel charge shared?

*Find the fractions of the initial channel charge that end in the cell and in the bit line.*

**Solution.** The initial channel charge has magnitude $C_GV_{HT}$, and the cell keeps $C_L|v|$. Its share is

$$f=\frac{C_L|v|}{C_GV_{HT}}=\frac{\sqrt\pi}{4}\,\frac{\operatorname{erf}z}{z}.$$

By Problem 1, $I(0)-I(L)=C_GU$ at every moment. Over the ramp time $V_{HT}/U$ the two ends together pass $C_GV_{HT}$, so the bit line receives the share $1-f$.

The same result follows from the conduction term. The charge it returns, divided by $C_GV_{HT}$, must equal $\frac12-f$:

$$\frac{1}{C_GV_{HT}}\int_0^{V_{HT}}\frac{\beta s\,|v(s)|}{U}\,ds=\frac12-f .$$

So injection is an equal split at every instant, and the unequal final shares come from conduction alone.

## Problem 5: When may the channel charge be treated as uniform?

*Bound $|u|/s$, which the expression for $q$ neglected.*

**Solution.** First bound $v$ during the ramp. In the integral of Problem 2, $\sigma\ge s$, so

$$2s\int_s^{V_{HT}}e^{(s^2-\sigma^2)/s_c^2}d\sigma\le\int_s^{V_{HT}}2\sigma\,e^{(s^2-\sigma^2)/s_c^2}d\sigma<s_c^2 .$$

Therefore

$$|v(s)|<\frac{C_G}{2C_L}\,\frac{s_c^2}{2s}=\frac{C_GU}{2\beta s}.$$

Next take the profile of Problem 1. The product $x(L-x)$ is at most $L^2/4$, and $L^2/\mu=C_G/\beta$. The second term of $u$ is thus at most $C_GU/(8\beta s)$ in magnitude. Adding the two bounds and dividing by $s$ gives

$$\frac{|u|}{s}<\frac{5C_GU}{8\beta s^2}=\frac{5C_G}{16C_L}\,\frac{s_c^2}{s^2}.$$

This is where $C_G\ll C_L$ enters: at $s=s_c$, where the fate of the charge is being decided, the neglected ratio is small. Two consequences follow.

1. At the start, $s=V_{HT}$, the bound is small if $z^2\gg5C_G/(16C_L)$. The fast limit therefore belongs to the window $5C_G/(16C_L)\ll z^2\ll1$: fast for the cell, yet slow for the channel.
2. Near turn-off the bound reaches 1 at
$$s_1=s_c\sqrt{\frac{5C_G}{16C_L}} .$$
Below $s_1$ it no longer secures the premise, and the formula rests on the model rule for $q$. In the integral for $|v|$, this last stretch contributes at most $C_Gs_1/(2C_L)$.

## Problem 6: What happens in the DRAM cell?

*A cell of 20 fF is written to 1.0 V. The word line then falls from 2.8 V at 1 V/ns. Find the error, its dependence on the fall rate, and the fall rate that halves the fast-limit error.*

**Solution.** The transistor is a model device with these assumed parameters: $W$ = 40 nm, $L$ = 100 nm, $C_{ox}$ = 7 fF/µm², $\mu$ = 200 cm²/(V s) and $V_T$ = 0.8 V. The results below belong to this model device.

**Derived quantities**

- $V_{HT}$ = 1.00 V
- $C_G$ = 0.0280 fF, so $C_G/C_L$ = 0.00140
- $\beta$ = 56.0 µA/V²
- $s_c$ = 0.845 V, so $z$ = 1.18

**Error at the given fall rate.** The boxed formula gives

$v$ = −0.475 mV,

against a fast limit of −0.700 mV. In electrons, the channel initially holds 175, and the cell keeps 59.3 of them on average. That is a share $f$ = 0.339, instead of one half.

**Other fall rates.** The same formula, with the other parameters unchanged, gives:

| $U$ (V/ns) | $s_c$ (V) | $z$ | $v$ (mV) | share $f$ |
|---:|---:|---:|---:|---:|
| 0.01 | 0.0845 | 11.8 | −0.0524 | 0.0374 |
| 0.1 | 0.267 | 3.74 | −0.166 | 0.118 |
| 1 | 0.845 | 1.18 | −0.475 | 0.339 |
| 10 | 2.67 | 0.374 | −0.669 | 0.478 |

The first two rows lie in the slow regime: a tenfold faster ramp multiplies the error by $\sqrt{10}$. In the last row the error exceeds nine tenths of the fast limit, so a still faster ramp can add little within the model.

**Halving the fast-limit error.** The ratio of $v$ to its fast limit is $2f$, so the condition is

$$\frac{\sqrt\pi}{2}\,\frac{\operatorname{erf}z}{z}=\frac12 .$$

The left side equals $\int_0^1e^{-z^2t^2}dt$, which decreases with $z$, so there is one positive root, $z$ = 1.75. Solving $z=V_{HT}\sqrt{\beta/(2UC_L)}$ for the fall rate gives

$$U=\frac{\beta V_{HT}^2}{2C_Lz^2},$$

which is 0.458 V/ns. At this rate the word line takes 6.12 ns to fall from 2.8 V to zero.

**Check of the premise.** At 1 V/ns the bound of Problem 5 on $|u|/s$ is 3.13 × 10⁻⁴ at the start of the ramp. It reaches 1 at $s_1$ = 17.7 mV. The stretch below $s_1$ supplies at most 2.6 % of the calculated $|v|$.

So for your cell, half of the channel charge is the upper limit of what stays behind. The fall rate sets how much of that half the bit line takes back, through the single ratio $z=V_{HT}\sqrt{\beta/(2UC_L)}$.